# Coupled plasmon–LO-phonon modes of n-type GaAs and their phonon content

**Question**

In n-type GaAs the conduction electrons and the polar optical phonon both produce a longitudinal electric field, and each responds to the field of the other. Consider the limit of zero wavevector. The electrons, of density $n$, occupy one isotropic parabolic valley of mass $m$. In each of the $N$ primitive cells per unit volume, the two ions have reduced mass $M$, relative displacement $u$ and effective charge $Ze$, with $Z>0$. Without a macroscopic field the ions vibrate at the transverse frequency $\omega_T$; without free electrons the longitudinal frequency is $\omega_L$. Damping is neglected until part (e).

Use these rough typical values near 300 K: $\hbar\omega_L=36.2$ meV, $\hbar\omega_T=33.2$ meV, high-frequency dielectric constant $\varepsilon_\infty=10.9$, and $m=0.067\,m_e$. Define

$$\omega_p^2=\frac{ne^2}{\varepsilon_0\varepsilon_\infty m},\qquad \Delta=\omega_L^2-\omega_T^2 .$$

**(a)** Write the equations of motion and find the two longitudinal frequencies. Show where they lie relative to $\omega_T$ and $\omega_L$.

*Answer.* Let $x$ be the electron displacement and $E$ the macroscopic field. Then

$$M\ddot u=-M\omega_T^2u+ZeE,\qquad m\ddot x=-eE .$$

The polarization is $NZeu$ from the ions and $-nex$ from the electrons; that of the bound electrons is contained in $\varepsilon_\infty$. With the free electrons counted as polarization there is no other charge, so $\nabla\cdot D=0$. In a longitudinal wave $D$ points along the wavevector, and zero divergence then requires $D=0$. This remains true as the wavevector tends to zero:

$$\varepsilon_0\varepsilon_\infty E+NZeu-nex=0 .$$

Mass-weighted coordinates, each positive along its own polarization, make the problem symmetric:

$$Q=\sqrt{NM}\,u,\qquad \xi=-\sqrt{nm}\,x,\qquad a=Ze\sqrt{N/M},\qquad b=e\sqrt{n/m}.$$

The polarizations become $aQ$ and $b\xi$. Multiplying the ion equation by $\sqrt{N/M}$ and the electron equation by $-\sqrt{n/m}$ gives

$$\ddot Q=-\omega_T^2Q+aE,\qquad \ddot\xi=bE,\qquad E=-\frac{aQ+b\xi}{\varepsilon_0\varepsilon_\infty}.$$

Eliminating $E$,

$$\ddot Q=-\left(\omega_T^2+\frac{a^2}{\varepsilon_0\varepsilon_\infty}\right)Q-\frac{ab}{\varepsilon_0\varepsilon_\infty}\,\xi,\qquad
\ddot\xi=-\frac{ab}{\varepsilon_0\varepsilon_\infty}\,Q-\frac{b^2}{\varepsilon_0\varepsilon_\infty}\,\xi .$$

For $n=0$ the first equation must give $\omega_L$, so $a^2/(\varepsilon_0\varepsilon_\infty)=\Delta$. From the definition of $b$, $b^2/(\varepsilon_0\varepsilon_\infty)=\omega_p^2$. The coupling is therefore $g=ab/(\varepsilon_0\varepsilon_\infty)=\omega_p\sqrt\Delta$. For motion at frequency $\omega$,

$$\begin{pmatrix}\omega_L^2&g\\ g&\omega_p^2\end{pmatrix}\begin{pmatrix}Q\\ \xi\end{pmatrix}=\omega^2\begin{pmatrix}Q\\ \xi\end{pmatrix}.$$

A nonzero solution needs

$$(\omega_L^2-\omega^2)(\omega_p^2-\omega^2)=\omega_p^2\Delta. \tag{1}$$

The constant terms combine as $\omega_p^2(\omega_L^2-\Delta)=\omega_p^2\omega_T^2$, so

$$\omega^4-(\omega_L^2+\omega_p^2)\omega^2+\omega_p^2\omega_T^2=0,$$

$$\omega_\pm^2=\tfrac12\left(\omega_L^2+\omega_p^2\pm R\right),\qquad R=\sqrt{(\omega_L^2+\omega_p^2)^2-4\omega_p^2\omega_T^2}. \tag{2}$$

Replacing $\omega_T^2$ by $\omega_L^2-\Delta$ under the root gives the equivalent form $R=\sqrt{(\omega_L^2-\omega_p^2)^2+4g^2}$.

The same condition follows from the dielectric function. Put $\omega_L^2=\omega_T^2+\Delta$ in (1) and cancel $\omega_p^2\Delta$:

$$(\omega_T^2-\omega^2)(\omega_p^2-\omega^2)-\Delta\,\omega^2=0 .$$

Division by $-\omega^2(\omega_T^2-\omega^2)$ yields

$$1+\frac{\Delta}{\omega_T^2-\omega^2}-\frac{\omega_p^2}{\omega^2}=0,$$

whose left side is $\varepsilon(\omega)/\varepsilon_\infty$.

To locate the roots, call the quartic $p(\omega^2)$. It is positive at $\omega^2=0$ and at large $\omega^2$, while

$$p(\omega_T^2)=-\omega_T^2\Delta<0,\qquad p(\omega_L^2)=p(\omega_p^2)=-\omega_p^2\Delta<0 .$$

All three points lie between the two roots. Hence $\omega_-<\omega_T$ and $\omega_+>\omega_L$, and also $\omega_-<\omega_p<\omega_+$. In this model no longitudinal mode lies between $\omega_T$ and $\omega_L$ once $n>0$.

**(b)** Define the phonon content $S$ of a mode as the lattice's share of its time-averaged kinetic energy. Find $S_\pm$, and compare the directions of the two polarizations in each mode. Why is the total energy not used, and what does $S$ mean for quantized modes?

*Answer.* The kinetic energy per volume is

$$\tfrac12NM\dot u^2+\tfrac12nm\dot x^2=\tfrac12\left(\dot Q^2+\dot\xi^2\right).$$

In one mode both coordinates oscillate at the same frequency, so $S=Q^2/(Q^2+\xi^2)$ in terms of amplitudes. The second row of the matrix equation gives $\xi/Q=g/(\omega^2-\omega_p^2)$. Using (1) in the form $g^2=(\omega^2-\omega_L^2)(\omega^2-\omega_p^2)$,

$$S=\frac{1}{1+\dfrac{g^2}{(\omega^2-\omega_p^2)^2}}=\frac{1}{1+\dfrac{\omega^2-\omega_L^2}{\omega^2-\omega_p^2}}=\frac{\omega^2-\omega_p^2}{2\omega^2-\omega_L^2-\omega_p^2}.$$

By (2) the last denominator is $\pm R$, so

$$S_+=\frac{\omega_+^2-\omega_p^2}{R},\qquad S_-=\frac{\omega_p^2-\omega_-^2}{R}. \tag{3}$$

Both are positive. Their sum is $(\omega_+^2-\omega_-^2)/R=1$: the phonon is shared out between the two branches.

Since $\omega_+>\omega_p>\omega_-$, the ratio $\xi/Q$ is positive in the upper mode and negative in the lower. The ionic and electronic polarizations are parallel in the upper mode and opposed in the lower. The ion equation shows the effect on frequency, because it gives $aE=(\omega_T^2-\omega^2)Q$. In the lower mode $E$ points along the ionic polarization: the electrons more than cancel the field of the ions, and the remaining field softens the vibration below $\omega_T$. In the upper mode the field opposes the ionic polarization and stiffens the vibration.

The total energy is unsuitable because the field energy $\tfrac12\varepsilon_0\varepsilon_\infty E^2$ contains the cross term $gQ\xi$, which belongs to both partners and has no unique division.

For quantized modes, consider unit volume, so that $\tfrac12(\dot Q^2+\dot\xi^2)$ is an energy, and let $v_1=\sqrt S$ be the magnitude of the lattice component of the normalized eigenvector. The lattice coordinate and momentum are

$$Q=\sqrt{\frac{\hbar}{2\omega_L}}\,(a_1+a_1^\dagger),\qquad P=-i\sqrt{\frac{\hbar\omega_L}{2}}\,(a_1-a_1^\dagger),$$

where $a_1$ annihilates an LO phonon. The annihilation operator of the coupled mode contains the lattice part $v_1(\omega Q+iP)/\sqrt{2\hbar\omega}=Xa_1+Ya_1^\dagger$, with

$$X,Y=\frac{v_1}{2}\left(\sqrt{\frac{\omega}{\omega_L}}\pm\sqrt{\frac{\omega_L}{\omega}}\right).$$

The squares differ by the cross terms alone, so $X^2-Y^2=v_1^2=S$. The content is thus the phonon part of the mode operator's normalization. It is not a scattering rate: an electron scatters from the total field of a mode, to which both polarizations contribute.

**(c)** Find the frequencies and the minority contents at low and at high density. At what $\omega_p$ are the contents equal, and at what $\omega_p$ are the branches closest in frequency?

*Answer.* The quartic gives $\omega_+^2+\omega_-^2=\omega_L^2+\omega_p^2$ and $\omega_+\omega_-=\omega_p\omega_T$.

*Low density*, $\omega_p\ll\omega_L$. The sum gives $\omega_+\to\omega_L$, and the product then gives

$$\omega_-\to\omega_p\frac{\omega_T}{\omega_L}=\sqrt{\frac{ne^2}{\varepsilon_0\varepsilon_sm}},\qquad \varepsilon_s=\varepsilon_\infty\frac{\omega_L^2}{\omega_T^2}.$$

Here $\varepsilon_s$ is the static dielectric constant of the lattice, obtained by setting $\omega=0$ in the lattice part of $\varepsilon(\omega)$; its value is 12.96. The slow plasmon is screened by ions that follow its field. With $R\to\omega_L^2$,

$$S_-\to\frac{\omega_p^2(1-\omega_T^2/\omega_L^2)}{\omega_L^2}=\frac{\omega_p^2\Delta}{\omega_L^4}.$$

*High density*, $\omega_p\gg\omega_L$. Now $\omega_+\to\omega_p$ and $\omega_-\to\omega_T$. The electrons respond fast enough to cancel the ionic field, leaving the vibration at its field-free frequency. From (1), $\omega_+^2-\omega_p^2=\omega_p^2\Delta/(\omega_+^2-\omega_L^2)\to\Delta$, so $S_+\to\Delta/\omega_p^2$. The phonon has moved from the upper branch to the lower.

*Equal contents.* Setting the numerators in (3) equal gives $\omega_+^2+\omega_-^2=2\omega_p^2$. With the sum rule this means $\omega_p=\omega_L$.

*Closest approach.* From the sum and the product,

$$(\omega_+-\omega_-)^2=\omega_L^2+\omega_p^2-2\omega_p\omega_T=(\omega_p-\omega_T)^2+\Delta .$$

The gap is smallest at $\omega_p=\omega_T$, where it equals $\sqrt\Delta$. The two conditions differ because equal mixing needs only equal diagonal elements of the matrix, whereas the gap in frequency also depends on the product $\omega_+\omega_-=\omega_p\omega_T$, which contains $\omega_T$ rather than $\omega_L$.

**(d)** Tabulate the branches from $10^{16}$ to $5\times10^{18}$ cm⁻³. Work out the case $n=10^{18}$ cm⁻³ in full and find the phonon content of each branch.

*Answer.* For $n=10^{18}$ cm⁻³ $=10^{24}$ m⁻³,

$$\omega_p=\sqrt{\frac{10^{24}\,(1.602\times10^{-19})^2}{(8.854\times10^{-12})(10.9)(0.067)(9.109\times10^{-31})}}\ \text{s}^{-1}=6.60\times10^{13}\ \text{s}^{-1},$$

or $\hbar\omega_p=43.45$ meV. In units of meV², with $\hbar^2$ absorbed,

$$\omega_L^2=1310.4,\quad \omega_T^2=1102.2,\quad \omega_p^2=1888.0,\quad \Delta=208.2,\quad g=627.0 .$$

The second form of $R$ gives

$$R=\sqrt{(1888.0-1310.4)^2+4(627.0)^2}=1380.6 .$$

The sum $\omega_L^2+\omega_p^2$ is 3198.5 before its terms are rounded. Half the difference and half the sum with $R$ are

$$\omega_-^2=909.0,\qquad \omega_+^2=2289.5 .$$

Therefore $\hbar\omega_-=30.15$ meV (243 cm⁻¹) and $\hbar\omega_+=47.85$ meV (386 cm⁻¹). The contents are

$$S_-=\frac{1888.0-909.0}{1380.6}=0.71,\qquad S_+=\frac{2289.5-1888.0}{1380.6}=0.29 .$$

At this density the lower branch is mainly phonon and the upper mainly plasmon, but neither is close to pure. The creation-operator parts are small: $Y^2$ is about 0.006 in each mode, against $X^2=0.715$ in the lower and 0.297 in the upper.

Since $\omega_p\propto\sqrt n$, the other densities follow from (2) and (3):

| $n$ (cm⁻³) | $\hbar\omega_p$ (meV) | $\hbar\omega_-$ (meV) | $\hbar\omega_+$ (meV) | $S_-$ | $S_+$ |
|---|---|---|---|---|---|
| $1\times10^{16}$ | 4.35 | 3.98 | 36.24 | 0.002 | 0.998 |
| $1\times10^{17}$ | 13.74 | 12.44 | 36.67 | 0.029 | 0.971 |
| $3\times10^{17}$ | 23.80 | 20.79 | 38.01 | 0.133 | 0.867 |
| $5\times10^{17}$ | 30.72 | 25.45 | 40.09 | 0.309 | 0.691 |
| $7\times10^{17}$ | 36.35 | 28.13 | 42.90 | 0.505 | 0.495 |
| $1\times10^{18}$ | 43.45 | 30.15 | 47.85 | 0.709 | 0.291 |
| $2\times10^{18}$ | 61.45 | 32.01 | 63.73 | 0.906 | 0.094 |
| $5\times10^{18}$ | 97.16 | 32.79 | 98.36 | 0.973 | 0.027 |

The contents are equal at $6.9\times10^{17}$ cm⁻³, and the gap reaches its minimum of 14.4 meV at $5.8\times10^{17}$ cm⁻³. The worked density lies less than a factor of two above both, which makes its contents sensitive to $\omega_p$ and hence to the electron mass.

**(e)** Let the lattice and electron velocities relax at rates $\Gamma$ and $\gamma$. Find the widths of the modes for weak damping, and evaluate them at $10^{18}$ cm⁻³ for $\hbar\Gamma=0.3$ meV and a mobility of 2500 cm²/Vs. Then judge how far the other idealizations move the result.

*Answer.* Add $-\Gamma\dot Q$ and $-\gamma\dot\xi$ to the two equations of motion. With time dependence $e^{-i\omega t}$, the matrix gains the diagonal terms $-i\omega\Gamma$ and $-i\omega\gamma$. To first order, the change of an eigenvalue is the expectation value of the added matrix in the undamped eigenvector:

$$2\omega\,\delta\omega=-i\omega\left[S\Gamma+(1-S)\gamma\right].$$

The mode energy decays at the rate $-2\,\mathrm{Im}\,\delta\omega$, which is also the full width of the resonance:

$$\text{width}=S\Gamma+(1-S)\gamma .$$

If the relaxation rate of the direct-current mobility $\mu$ also applies at these frequencies, then $\gamma=e/(m\mu)$ and $\hbar\gamma=6.91$ meV. The widths are

$$0.709(0.3)+0.291(6.91)=2.22\ \text{meV},\qquad 0.291(0.3)+0.709(6.91)=4.99\ \text{meV}$$

for the lower and upper mode. The complex roots of the damped equation give 2.23 and 4.99 meV, with real parts 30.23 and 47.63 meV. At this damping the lines are not exactly Lorentzian, and the full width of a peak differs from these values by up to about 10%, depending on whether the loss function or the lattice response is probed. Both widths are well below the separation of 17.7 meV, so the two modes stay distinct.

*Band shape and temperature.* Of the idealizations evaluated here at zero wavevector, the parabolic band has the largest effect on the mode frequencies. The parabolic Fermi energy at zero temperature is 54.4 meV and $k_BT$ is 25.9 meV, so electrons well above the band edge take part, and they are heavier. Take the dispersion $\epsilon(1+\alpha\epsilon)=\hbar^2k^2/2m$, with $\alpha=(1-m/m_e)^2/\epsilon_g=0.613$ eV⁻¹ for a gap $\epsilon_g=1.42$ eV. The thermal average at 300 K then raises the mass that enters $\omega_p$ to $0.074\,m_e$. The modes move to 29.7 and 46.2 meV, and the contents to 0.66 and 0.34. At $5\times10^{18}$ cm⁻³ the same correction lowers the upper mode from 98.4 to 90.1 meV, or 8% of the parabolic value, so the upper frequency in the last row is the mode frequency in the table most affected by band shape. The contents move most near equal mixing, by about 0.06 at $7\times10^{17}$ cm⁻³. The lower mode in the first row is sensitive to damping as well, because its energy is comparable with $\hbar\gamma$ at typical mobilities.

*Finite wavevector.* The velocity spread of the electrons gives the gas a pressure. For collisionless compression along one direction, the leading effect in a parabolic band is to replace $\omega_p^2$ in the matrix by $\omega_p^2+\langle v^2\rangle q^2$, with $g$ unchanged. At $q=4\times10^5$ cm⁻¹, roughly that of near-infrared backscattering, the added term is 10% of $\omega_p^2$. With the original mass held fixed, the modes move up to 31.0 and 49.3 meV, and the contents become 0.76 and 0.24. This shift is opposite to that of the band shape, and its size is an estimate.

*Landau damping.* A mode can decay into single-electron excitations once an electron at the Fermi surface can absorb both its energy and its momentum. At zero temperature this begins at

$$\hbar\omega=\frac{\hbar^2}{2m}\left[(k_F+q)^2-k_F^2\right]\quad\Rightarrow\quad \frac q{k_F}=\sqrt{1+\frac{\hbar\omega}{\epsilon_F}}-1 .$$

With the zero-wavevector energies this gives $0.25\,k_F$ for the lower mode and $0.37\,k_F$ for the upper, or $7.6\times10^5$ and $1.15\times10^6$ cm⁻¹. These values are too low, because both modes rise with wavevector. With the zero-temperature Lindhard response of the parabolic band, the onsets are $0.26\,k_F$ and $0.50\,k_F$, or $8.1\times10^5$ and $1.56\times10^6$ cm⁻¹. At 300 K the onset is smeared: the thermal tail adds less than 0.1 meV to the width of the lower mode at $4\times10^5$ cm⁻¹, but of order 1 meV already at $6\times10^5$ cm⁻¹. Electrons near the Fermi surface can exchange momenta up to about $2\hbar k_F$, so electron scattering also reaches wavevectors beyond this onset. There the two sharp modes found here must be replaced by the full wavevector-dependent dielectric function.

*Free-electron density.* With an L-valley offset of 0.29 eV and a total density-of-states mass of $0.56\,m_e$, these valleys hold about 0.06% of the electrons (about 0.12% for a mass of $0.85\,m_e$), which is negligible. The effective donor radius $r_d=(\varepsilon_sm_e/m)\,a_B$, with $a_B$ the Bohr radius, is 10.2 nm. Then $n^{1/3}r_d=1.02$, well above the rough value of 0.25 at which a doped semiconductor becomes metallic. Treating all the electrons as free is therefore reasonable.

For zero wavevector at $10^{18}$ cm⁻³, the ideal model gives phonon contents of 0.71 in the lower branch and 0.29 in the upper. With the band-edge mass used here, allowing for the band shape changes them to about two thirds and one third. A band-edge mass of $0.063\,m_e$, also quoted for GaAs at 300 K, would give 0.69 and 0.31 with the same kind of correction, so the second digit depends on the mass chosen. For the mass of $0.067\,m_e$ and the wavevector of near-infrared backscattering, the finite-wavevector shift nearly cancels the band-shape correction, and the contents return to about 0.71 and 0.29. The remaining values are in the numerical output.

## Computed values

```
Inputs: WL 36.2 meV, WT 33.2 meV, eps_inf 10.9, m 0.067 m_e
Static dielectric constant eps_inf*(WL/WT)^2: 12.96
Ion charge Z implied by WL and WT: 2.21 e
Table: n (cm^-3), Wp, W-, W+ (meV), S-, S+
  1e+16   4.35   3.98  36.24 0.002 0.998
  1e+17  13.74  12.44  36.67 0.029 0.971
  3e+17  23.80  20.79  38.01 0.133 0.867
  5e+17  30.72  25.45  40.09 0.309 0.691
  7e+17  36.35  28.13  42.90 0.505 0.495
  1e+18  43.45  30.15  47.85 0.709 0.291
  2e+18  61.45  32.01  63.73 0.906 0.094
  5e+18  97.16  32.79  98.36 0.973 0.027
Equal contents (Wp = WL) at n = 6.941e+17 cm^-3
  there W- = 28.07 meV, W+ = 42.81 meV
Smallest gap (Wp = WT) at n = 5.838e+17 cm^-3
  gap sqrt(WL^2-WT^2) = 14.43 meV
Worked case n = 1e18 cm^-3:
  Wp = 43.452 meV = 6.601e+13 rad/s
  WL^2 = 1310.4, WT^2 = 1102.2, Wp^2 = 1888.0 meV^2
  WL^2-WT^2 = 208.2, off-diagonal term = 627.0 meV^2
  WL^2+Wp^2 = 3198.5, R = 1380.6 meV^2
  W-^2 = 909.0, W+^2 = 2289.5 meV^2
  W- = 30.15 meV = 243.2 cm^-1, S- = 0.709
  W+ = 47.85 meV = 385.9 cm^-1, S+ = 0.291
  W- phonon part |X|^2 = 0.7151, |Y|^2 = 0.0059
  W+ phonon part |X|^2 = 0.2965, |Y|^2 = 0.0057
Neglected effects at n = 1e18 cm^-3:
  Nonparabolicity 0.613 /eV, T = 300 K: m_opt = 0.0742 m_e
    Wp 41.29, W- 29.67, W+ 46.21 meV, S- 0.657, S+ 0.343
  Damping: mobility 2500 cm2/Vs -> 6.91 meV; lattice 0.3 meV
    W- 30.23, W+ 47.63 meV; full widths 2.23, 4.99 meV
    widths from the weak-damping rule 2.22, 4.99 meV
    lattice peak weights 0.711, 0.288
  Wavevector 4e+05 cm^-1: Wp^2 stiffened by 10.4 %
    W- 30.99, W+ 49.34 meV, S- 0.763, S+ 0.237
  Fermi energy (parabolic, T = 0) 54.4 meV, kT 25.9 meV
  Landau damping onset (T = 0 estimate): W- 7.63e+05, W+ 1.15e+06 cm^-1
  n 1e+18 cm^-3: L-valley share 0.06 %, m_opt 0.0742 m_e
  n 5e+18 cm^-3: L-valley share 0.65 %, m_opt 0.0803 m_e
    at 5e18 with this mass: W- 32.70, W+ 90.08 meV, S+ 0.034
  Donor radius 10.2 nm, n^(1/3)*radius = 1.02 (metallic above about 0.25)
```
